# Wavelength selection by surface diffusion in a stressed epitaxial film: test program

```python
# Result under test: a stressed surface evolving by surface diffusion has
#   rate(k) = M*gamma*(kc*k**3 - k**4),  kc = 2*(1-nu**2)*s0**2/(E*gamma),
# so its fastest wavelength is 4/3 of its neutral wavelength.
# k: wavenumber; gamma: surface stiffness; s0: flat-film stress;
# E, nu: Young modulus and Poisson ratio; M = Ds*ns*Omega**2/(kB*T);
# Ds: surface mass diffusivity; ns: site density; Omega: atomic volume.
# Lengths are in nm and moduli in GPa: 1 GPa nm = 1 J/m^2.
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann
from scipy.linalg import circulant, expm
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough, round inputs: tensile silicon on a relaxed SiGe buffer.
young, poisson, misfit = 130.0, 0.28, 0.02
gamma, thickness, temperature = 1.3, 3.0, 1000.0
diffusivity_cm2 = 3e-13
lattice = 0.543
volume = lattice**3 / 8
site_density = 2 / lattice**2

stress = young * misfit / (1 - poisson)
drive = 2 * (1 - poisson**2) * stress**2 / young
k_neutral = drive / gamma
k_fast = 0.75 * k_neutral
wave_neutral = 2 * np.pi / k_neutral
wave_fast = 2 * np.pi / k_fast
mobility_si = (diffusivity_cm2 * 1e-4 * site_density * 1e18
               * (volume * 1e-27)**2 / (boltzmann * temperature))
mobility = mobility_si * 1e36  # nm^4/s per J/m^2
peak_rate = 27 / 256 * mobility * gamma * k_neutral**4


def rate(k):
    return mobility * gamma * (k_neutral * k**3 - k**4)


# Symbolic check of strain compatibility, free surface and energy density.
x, z = sp.symbols("x z", real=True)
a, q, s0, ym, nu = sp.symbols("a q s0 ym nu", positive=True)
height = a * sp.cos(q * x)
airy = -s0 * a * z * sp.exp(q * z) * sp.cos(q * x)
sxx = s0 + sp.diff(airy, z, 2)
szz = sp.diff(airy, x, 2)
sxz = -sp.diff(airy, x, z)
syy = s0 + nu * (sxx - s0 + szz)
biharmonic = (sp.diff(airy, x, 4) + 2 * sp.diff(airy, x, 2, z, 2)
              + sp.diff(airy, z, 4))
assert sp.simplify(biharmonic) == 0


def first_order(expression):
    on_surface = expression.subs(z, height)
    return sp.simplify(sp.diff(on_surface, a).subs(a, 0))


slope = sp.diff(height, x)
assert first_order(-slope * sxx + sxz) == 0
assert first_order(-slope * sxz + szz) == 0
assert sp.simplify(first_order(sxx) + 2 * s0 * q * sp.cos(q * x)) == 0
density = ((sxx**2 + syy**2 + szz**2) / (2 * ym)
           - nu * (sxx * syy + syy * szz + szz * sxx) / ym
           + (1 + nu) * sxz**2 / ym)
expected = -2 * (1 - nu**2) * s0**2 * q * sp.cos(q * x) / ym
assert sp.simplify(first_order(density) - expected) == 0


def plane_matrix(c11, c13, c33, c55):
    return np.array([[c11, c13, 0], [c13, c33, 0], [0, 0, c55]])


factor = young / ((1 + poisson) * (1 - 2 * poisson))
isotropic = plane_matrix(factor * (1 - poisson), factor * poisson,
                         factor * (1 - poisson),
                         young / (2 * (1 + poisson)))


def relaxation_energy(wavelength, amplitude, film=isotropic,
                      buffer=isotropic, film_stress=stress,
                      film_height=thickness):
    """Elastic energy released per area, by quadratic finite elements.

    Only the film carries initial stress. The mean height is fixed, so the
    energy of the unrelaxed film does not change with amplitude."""
    nx, buffer_layers, depth = 24, 17, 200.0
    film_layers = max(2, int(np.ceil(film_height / 2)))
    sizes = 1.2**np.arange(buffer_layers)
    sizes *= depth / sizes.sum()
    lower = -film_height - np.concatenate(([0.0], np.cumsum(sizes)))
    edges = np.concatenate((lower[::-1],
                            np.linspace(-film_height, 0,
                                        film_layers + 1)[1:]))
    levels = np.empty(2 * len(edges) - 1)
    levels[::2] = edges
    levels[1::2] = (edges[1:] + edges[:-1]) / 2
    ny = len(edges) - 1
    ey, ex = np.meshgrid(np.arange(ny), np.arange(nx), indexing="ij")
    ey, ex = ey.ravel(), ex.ravel()
    local = np.arange(3)
    rows = 2 * ey[:, None] + np.repeat(local, 3)[None, :]
    cols = 2 * ex[:, None] + np.tile(local, 3)[None, :]
    px = cols * wavelength / (2 * nx)
    flat_z = levels[rows]
    stretch = np.maximum(0, (flat_z + film_height) / film_height)
    pz = flat_z + amplitude * np.cos(2 * np.pi * px / wavelength) * stretch
    points = np.stack((px, pz), axis=2)
    nodes = rows * 2 * nx + cols % (2 * nx)
    dofs = np.stack((2 * nodes, 2 * nodes + 1), axis=2).reshape(-1, 18)
    in_film = ey >= buffer_layers
    moduli = np.where(in_film[:, None, None], film, buffer)
    initial = np.where(in_film, film_stress, 0.0)
    stiffness = np.zeros((len(ey), 18, 18))
    load = np.zeros((len(ey), 18))

    def shape(s):
        return (np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2]),
                np.array([s - 0.5, -2 * s, s + 0.5]))

    gauss, weights = np.polynomial.legendre.leggauss(3)
    for sx, wx in zip(gauss, weights):
        for sz, wz in zip(gauss, weights):
            nx_shape, dx_shape = shape(sx)
            nz_shape, dz_shape = shape(sz)
            gradient = np.array([np.outer(nz_shape, dx_shape).ravel(),
                                 np.outer(dz_shape, nx_shape).ravel()])
            jacobian = np.einsum("an,enb->eab", gradient, points)
            area = np.linalg.det(jacobian) * wx * wz
            actual = np.linalg.inv(jacobian) @ gradient
            strain = np.zeros((len(ey), 3, 18))
            strain[:, 0, 0::2] = actual[:, 0]
            strain[:, 1, 1::2] = actual[:, 1]
            strain[:, 2, 0::2] = actual[:, 1]
            strain[:, 2, 1::2] = actual[:, 0]
            stiffness += (strain.transpose(0, 2, 1) @ moduli @ strain
                          * area[:, None, None])
            load += strain[:, 0] * (initial * area)[:, None]
    size = 2 * len(levels) * 2 * nx
    i = np.repeat(dofs, 18, axis=1).ravel()
    j = np.tile(dofs, (1, 18)).ravel()
    matrix = coo_matrix((stiffness.ravel(), (i, j)),
                        shape=(size, size)).tocsr()
    force = np.bincount(dofs.ravel(), weights=load.ravel(), minlength=size)
    fixed = 4 * nx
    displacement = spsolve(matrix[fixed:, fixed:].tocsc(), -force[fixed:])
    return -0.5 * force[fixed:] @ displacement / wavelength


small = 0.05


def measured_drive(wavelength, amplitude=small, **options):
    released = relaxation_energy(wavelength, amplitude, **options)
    return 4 * released / (amplitude**2 * 2 * np.pi / wavelength)


# Tolerances cover mesh error and terms of order slope squared.
drive_fe = measured_drive(wave_fast)
drive_thick = measured_drive(wave_fast, film_height=30.0)
assert abs(drive_fe / drive - 1) < 4e-3
assert abs(drive_thick / drive_fe - 1) < 4e-3

phase = 2 * np.pi * np.arange(256) / 256


def energy_curvature(k):
    arc = np.mean(np.sqrt(1 + (small * k * np.sin(phase))**2)) - 1
    released = relaxation_energy(2 * np.pi / k, small)
    return 4 * (gamma * arc - released) / small**2


k_zero_fe = brentq(energy_curvature, 0.10, 0.20, xtol=1e-7)
peak = minimize_scalar(lambda k: k**2 * energy_curvature(k),
                       bounds=(0.06, 0.14), method="bounded",
                       options={"xatol": 1e-6})
k_peak_fe = peak.x
ratio_fe = k_zero_fe / k_peak_fe
assert abs(k_zero_fe / k_neutral - 1) < 5e-3
assert abs(ratio_fe - 4 / 3) < 7e-3
assert abs(-mobility * peak.fun / peak_rate - 1) < 0.025

# Real-space evolution on a ring twelve neutral wavelengths long.
count = 600
ring = 12 * wave_neutral
step = ring / count
laplace_row = np.zeros(count)
laplace_row[[0, 1, -1]] = np.array([-2, 1, 1]) / step**2
laplacian = circulant(laplace_row)
offset = np.arange(1, count, 2)
kernel = np.zeros(count)
kernel[offset] = (-2 * step * np.pi / ring**2
                  / np.sin(np.pi * offset / count)**2)
kernel[0] = -kernel.sum()
nonlocal_slope = circulant(kernel)
potential = -gamma * laplacian - drive * nonlocal_slope
conserved = mobility * laplacian @ potential


def leading_mode(operator):
    values, vectors = np.linalg.eigh((operator + operator.T) / 2)
    positive = vectors[:, -1] > 0
    changes = np.count_nonzero(positive != np.roll(positive, 1))
    return values[-1], changes // 2


rate_grid, periods_diffusion = leading_mode(conserved)
_, periods_exchange = leading_mode(-potential)
assert periods_diffusion == 9
assert periods_exchange == 6
assert abs(rate_grid / peak_rate - 1) < 4e-3
neutral_mode = np.cos(2 * np.pi * 12 * np.arange(count) / count)
neutral_rate = (neutral_mode @ conserved @ neutral_mode
                / (neutral_mode @ neutral_mode))
# The second-difference operator leaves an error of about one percent.
assert abs(neutral_rate) < 0.02 * peak_rate

# Hopping with detailed balance: drift speed = D * force / (kB*T).
sites, duration, bias = 201, 20.0, 0.02
position = np.arange(sites) - sites // 2


def hopping_moments(work):
    generator = (np.diag(np.full(sites - 1, np.exp(work / 2)), -1)
                 + np.diag(np.full(sites - 1, np.exp(-work / 2)), 1))
    generator -= np.diag(generator.sum(axis=0))
    probability = expm(generator * duration)[:, sites // 2]
    mean = position @ probability
    return mean, position**2 @ probability - mean**2


_, variance = hopping_moments(0.0)
drift, _ = hopping_moments(bias)
drift_ratio = drift / (bias * variance / 2)
assert abs(drift_ratio - 1) < 1e-3

# Finite growth leaves a band of wavelengths around the fastest one.
start, finish = 0.1, 1.0
gain = finish / start
growth_time = np.log(gain) / peak_rate


def half_gain(k):
    return rate(k) * growth_time - np.log(gain / 2)


k_low = brentq(half_gain, 1e-6, k_fast)
k_high = brentq(half_gain, k_fast, k_neutral)

# Sizes of neglected effects, using rough round material values.
c11, c12, c44 = 166.0, 64.0, 80.0
cubic_stress = (c11 + c12 - 2 * c12**2 / c11) * misfit
cubic_100 = plane_matrix(c11, c12, c11, c44)
cubic_110 = plane_matrix((c11 + c12 + 2 * c44) / 2, c12, c11, c44)
cubic_waves = []
for cubic in (cubic_100, cubic_110):
    cubic_drive = measured_drive(wave_fast, film=cubic, buffer=cubic,
                                 film_stress=cubic_stress)
    cubic_waves.append(8 * np.pi * gamma / (3 * cubic_drive))
soft_drive = measured_drive(wave_fast, buffer=0.9 * isotropic)
large_drive = measured_drive(wave_fast, amplitude=finish)
shear = young / (2 * (1 + poisson))
surface_stress = 1.0
energy_step, decay_length = 0.3, 0.3
wetting = (energy_step / decay_length**2
           * np.exp(-thickness / decay_length) / (gamma * k_fast**2))
bulk_diffusivity_cm2 = 1e-19
mixing = np.sqrt(4 * bulk_diffusivity_cm2 * 1e14 * growth_time)
burgers = lattice / np.sqrt(2)


def dislocation_balance(h):
    # Sixty-degree dislocation: misfit force minus line tension.
    pull = (2 * shear * (1 + poisson) / (1 - poisson)
            * misfit * h * burgers * 0.5)
    tension = (shear * burgers**2 * (1 - poisson / 4)
               / (4 * np.pi * (1 - poisson)) * (np.log(h / burgers) + 1))
    return pull - tension


critical = brentq(dislocation_balance, 1.2, 100.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Young modulus", young, "GPa")
show("Poisson ratio", poisson)
show("misfit strain", 100 * misfit, "%")
show("surface stiffness", gamma, "J/m^2")
show("film thickness", thickness, "nm")
show("temperature", temperature, "K")
show("surface mass diffusivity", diffusivity_cm2, "cm^2/s")
show("lattice parameter", lattice, "nm")
show("atomic volume", volume, "nm^3")
show("surface site density", site_density, "nm^-2")
show("flat-film stress", stress, "GPa")
show("elastic drive C", drive, "GPa")
show("mobility M", mobility, "nm^4/s per J/m^2")
show("neutral wavenumber", k_neutral, "nm^-1")
show("fastest wavenumber", k_fast, "nm^-1")
show("neutral wavelength", wave_neutral, "nm")
show("fastest wavelength", wave_fast, "nm")
show("peak growth rate", peak_rate, "s^-1")
show("e-folding time", 1 / peak_rate / 60, "min")
show("initial amplitude", start, "nm")
show("final amplitude", finish, "nm")
show("time between amplitudes", growth_time / 3600, "h")
show("half-gain band, short end", 2 * np.pi / k_high, "nm")
show("half-gain band, long end", 2 * np.pi / k_low, "nm")
show("finite-element drive / formula", drive_fe / drive, digits=6)
show("drive, 30 nm film / 3 nm film", drive_thick / drive_fe, digits=6)
show("finite-element neutral wavelength", 2 * np.pi / k_zero_fe, "nm")
show("finite-element fastest wavelength", 2 * np.pi / k_peak_fe, "nm")
show("finite-element wavelength ratio", ratio_fe, digits=5)
show("ring: periods at neutrality", ring / wave_neutral)
show("ring: periods, surface diffusion", periods_diffusion)
show("ring: periods, local exchange", periods_exchange)
show("ring: peak rate / formula", rate_grid / peak_rate, digits=5)
show("hopping drift / drift law", drift_ratio, digits=6)
print(f"cubic C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
show("fastest wavelength, cubic [100]", cubic_waves[0], "nm")
show("fastest wavelength, cubic [110]", cubic_waves[1], "nm")
show("drive change, 10% softer buffer",
     100 * (soft_drive / drive_fe - 1), "%", 3)
show("slope at final amplitude", k_fast * finish, digits=3)
show("released energy / amplitude squared, change at final amplitude",
     100 * (large_drive / drive_fe - 1), "%", 3)
show("film stress / shear modulus", 100 * stress / shear, "%", 3)
show("assumed surface stress", surface_stress, "N/m")
show("surface stress * misfit / stiffness",
     100 * surface_stress * misfit / gamma, "%", 3)
show("fastest wavelength, stiffness +30%", 1.3 * wave_fast, "nm")
show("assumed surface-energy difference", energy_step, "J/m^2")
show("assumed surface-energy decay length", decay_length, "nm")
show("thickness term / capillary term", 100 * wetting, "%", 3)
show("assumed bulk diffusivity", bulk_diffusivity_cm2, "cm^2/s")
show("intermixing length", mixing, "nm", 3)
show("Burgers vector length", burgers, "nm", 3)
show("dislocation critical thickness", critical, "nm", 3)
print("PASS")
```

Printed output:

```
Young modulus: 130 GPa
Poisson ratio: 0.28
misfit strain: 2 %
surface stiffness: 1.3 J/m^2
film thickness: 3 nm
temperature: 1000 K
surface mass diffusivity: 3e-13 cm^2/s
lattice parameter: 0.543 nm
atomic volume: 0.02001 nm^3
surface site density: 6.783 nm^-2
flat-film stress: 3.611 GPa
elastic drive C: 0.1849 GPa
mobility M: 5.903 nm^4/s per J/m^2
neutral wavenumber: 0.1422 nm^-1
fastest wavenumber: 0.1067 nm^-1
neutral wavelength: 44.18 nm
fastest wavelength: 58.9 nm
peak growth rate: 0.0003311 s^-1
e-folding time: 50.33 min
initial amplitude: 0.1 nm
final amplitude: 1 nm
time between amplitudes: 1.931 h
half-gain band, short end: 49.18 nm
half-gain band, long end: 81.02 nm
finite-element drive / formula: 0.999942
drive, 30 nm film / 3 nm film: 1.00001
finite-element neutral wavelength: 44.18 nm
finite-element fastest wavelength: 58.91 nm
finite-element wavelength ratio: 1.3333
ring: periods at neutrality: 12
ring: periods, surface diffusion: 9
ring: periods, local exchange: 6
ring: peak rate / formula: 1.0015
hopping drift / drift law: 1.00002
cubic C11, C12, C44: 166, 64, 80 GPa
fastest wavelength, cubic [100]: 68.13 nm
fastest wavelength, cubic [110]: 75.68 nm
drive change, 10% softer buffer: 3.93 %
slope at final amplitude: 0.107
released energy / amplitude squared, change at final amplitude: -0.841 %
film stress / shear modulus: 7.11 %
assumed surface stress: 1 N/m
surface stress * misfit / stiffness: 1.54 %
fastest wavelength, stiffness +30%: 76.58 nm
assumed surface-energy difference: 0.3 J/m^2
assumed surface-energy decay length: 0.3 nm
thickness term / capillary term: 1.02 %
assumed bulk diffusivity: 1e-19 cm^2/s
intermixing length: 0.527 nm
Burgers vector length: 0.384 nm
dislocation critical thickness: 3.59 nm
PASS
```
